# Kirk-Effect Onset in a Fully Depleted Collector: Two Derivations, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: the field of a collector without holes

An npn transistor in forward operation sends electrons from its base into a reverse-biased collector. At small current the collector's space charge consists almost entirely of ionised donors, and the resulting field sweeps the electrons out and holds the base's holes back. The electrons are themselves charged, however. In a strong field their velocity no longer rises with the field, so a larger current can be carried only by more electrons in transit. Their negative charge first cancels the donor charge and then exceeds it. Above some current density the field at the base edge can no longer hold the holes back, and the base spreads into the collector. This is the Kirk effect. The question is at what current density it begins, and how that current density depends on doping, thickness and collector voltage.

### Geometry and signs

Let the collector occupy $0<x<W$, with the p-type base to its left and a heavily doped n-type subcollector to its right. The donor density $N$ and the permittivity $\varepsilon$ are uniform. All quantities depend on $x$ alone, and the state is steady.

The electrostatic potential $\phi$ rises from base to subcollector by

$$
V=\phi(W)-\phi(0)=V_{CB}+V_{bi}.
$$

Here $V_{CB}$ is the reverse bias that acts on the junction itself, and $V_{bi}$ is the built-in potential, the rise that remains at zero bias. At onset the collector has no neutral part, as will be shown below. The two neutral regions nearest the junction are then the base and the subcollector, so $V_{bi}$ must be taken between these two. The small voltages dropped inside them are neglected at first.

The electric field $E_x=-d\phi/dx$ points towards the base. It is convenient to work with the positive quantity

$$
F=-E_x=\frac{d\phi}{dx}.
$$

The force on an electron is $-qE_x=+qF$, with $q>0$ the elementary charge. A positive $F$ therefore drives electrons to the right, out of the base, and drives holes to the left, back into it.

The letter $J$ denotes the magnitude of the current density. The conventional current flows to the left, because negative charges move to the right; using the magnitude keeps this sign out of the equations.

### Charge and Poisson's equation

Two assumptions fix the charge. First, the collector contains no holes. Second, every electron in it moves at the same saturated velocity $v$, and diffusion is neglected. If $n$ is the electron density, the current density is $J=qnv$. In a steady state without generation or recombination $J$ does not depend on $x$, and neither does $v$. Hence

$$
n=\frac{J}{qv}
$$

is uniform across the collector. The charge density is that of donors minus electrons,

$$
\rho=q(N-n)=qN-\frac{J}{v}.
$$

Poisson's equation is $d^2\phi/dx^2=-\rho/\varepsilon$. Since $F=d\phi/dx$, it becomes

$$
\frac{dF}{dx}=\frac{1}{\varepsilon}\left(\frac{J}{v}-qN\right). \tag{1}
$$

The right-hand side is constant, so the field varies linearly with position. At zero current it falls from the base edge towards the subcollector. At

$$
J_0=qvN
$$

the electrons just neutralise the donors and the field is uniform. Above $J_0$ it rises towards the subcollector. The current changes the slope of the field, while the voltage, as the next step shows, fixes its average.

### The voltage condition

Integrating equation (1) from the base edge gives

$$
F(x)=F(0)+\frac{x}{\varepsilon}\left(\frac{J}{v}-qN\right).
$$

The constant $F(0)$ follows from the requirement that the potential rise by $V$ across the collector:

$$
V=\int_0^W F\,dx
=F(0)W+\frac{W^2}{2\varepsilon}\left(\frac{J}{v}-qN\right).
$$

Division by $W$ and rearrangement give the field at the base edge,

$$
F(0)=\frac{V}{W}-\frac{W}{2\varepsilon}\left(\frac{J}{v}-qN\right). \tag{2}
$$

The field at the other edge is larger than this by $W$ times the slope. Adding $(W/\varepsilon)(J/v-qN)$ to equation (2) changes the sign of the second term:

$$
F(W)=\frac{V}{W}+\frac{W}{2\varepsilon}\left(\frac{J}{v}-qN\right). \tag{3}
$$

As long as equation (1) holds over the whole width, the average of the two edge fields is $V/W$, whatever the current. At fixed voltage, a field that grows at the subcollector must therefore shrink at the base.

### The onset current

As long as $F(0)>0$, holes at the edge of the base are pushed back into the base, and the assumption of a hole-free collector is consistent. According to equation (2), $F(0)$ falls linearly with $J$. If it became negative, the field at the base edge would push holes into the collector and would oppose the entry of electrons. Neither the absence of holes nor the electron velocity $+v$ could then be maintained. The hole-free solution thus ends where $F(0)=0$. Calling the current density there $J_K$, we have

$$
\frac{V}{W}=\frac{W}{2\varepsilon}\left(\frac{J_K}{v}-qN\right).
$$

Multiplying both sides by $2\varepsilon/W$ gives

$$
\frac{2\varepsilon V}{W^2}=\frac{J_K}{v}-qN,
$$

and solving for the current density gives

$$
\boxed{J_K=v\left(qN+\frac{2\varepsilon V}{W^2}\right)
=v\left[qN+\frac{2\varepsilon(V_{CB}+V_{bi})}{W^2}\right].} \tag{4}
$$

The first term is $J_0$. Reaching it only flattens the field, which still has the value $V/W$ at the base edge. The second term,

$$
J_V=\frac{2\varepsilon vV}{W^2},
$$

is the further current whose electrons tilt the field until it vanishes at the base. A larger voltage gives a larger average field, and more negative charge is needed to bring one end of it to zero.

The same result can be written with the voltage

$$
V_d=\frac{qNW^2}{2\varepsilon}, \tag{5}
$$

which just depletes the collector at zero current. Indeed, setting $J=0$ and $F(W)=0$ in equation (3) gives $V=V_d$. Since $J_V/J_0=2\varepsilon V/(qNW^2)=V/V_d$, equation (4) becomes

$$
J_K=J_0\left(1+\frac{V}{V_d}\right). \tag{6}
$$

### Is the collector really depleted?

The derivation applied equation (1) to the whole width $W$. This requires $F\geq0$ up to the subcollector. From equation (3), $F(W)\geq0$ means

$$
\frac{J}{v}\geq qN-\frac{2\varepsilon V}{W^2},
\qquad\text{or}\qquad J\geq J_0-J_V. \tag{7}
$$

If $V>V_d$, then $J_V>J_0$ and the condition holds even at zero current. If $V<V_d$, a neutral layer remains next to the subcollector at small current. Electrons in transit reduce the net positive charge of the depleted part, which must then widen to support the same voltage. When the ohmic drop in the neutral layer is neglected, the depleted part reaches the subcollector at $J=J_0-J_V$.

This happens before onset, because $J_K=J_0+J_V$ is larger. At onset equation (3) gives

$$
F(W)=\frac{2V}{W}>0. \tag{8}
$$

Equation (4) therefore needs a collector that is depleted at onset, and the model supplies one; it does not need depletion at zero current.

### Limits and scaling

For an undoped collector, $N=0$, equation (4) reduces to $J_K=2\varepsilon vV/W^2$. This is the space-charge-limited current at constant velocity. For $V\gg V_d$ the doping matters little. For $V\ll V_d$ the voltage matters little, provided that the average field $V/W$ is still strong enough to saturate the velocity. At fixed doping and thickness,

$$
s=\frac{dJ_K}{dV}=\frac{2\varepsilon v}{W^2}. \tag{9}
$$

At fixed voltage a thinner collector raises the voltage term as $1/W^2$, but the field in equation (8) rises too, as $1/W$.

Doping has a similar price. At zero current the largest field is at the base edge, where equations (2) and (5) give $F(0)=(V+V_d)/W$. At onset the largest field is $2V/W$. At fixed $V$ and $W$, donors can be added until $V_d=V$ before the first field exceeds the second. At that point $J_0=J_V$ and $J_K=2J_V$. Within this model, such doping doubles the onset current of an undoped collector without raising the largest of these two fields.

A resistance in series with the junction lowers the bias that acts on it. Let $r$ be the series resistance times the device area and $V_{ext}$ the applied collector-base bias. Then $V=V_{ext}+V_{bi}-Jr$. At onset,

$$
J_K=J_0+s(V_{ext}+V_{bi}-J_Kr),
$$

so that, after collecting the terms in $J_K$,

$$
J_K=\frac{J_0+s(V_{ext}+V_{bi})}{1+sr}.
$$

### A GaN collector

Consider a GaN homojunction with $N=2\times10^{16}\ \mathrm{cm^{-3}}$, $W=500$ nm and $V_{CB}=10$ V. Rough typical values are taken for the relative permittivity, 9, the saturated velocity, $1.5\times10^7$ cm/s, and the built-in potential, 3.2 V. The total potential is $V=13.2$ V. A homojunction is chosen so that no polarisation charge lies at the base-collector interface.

The permittivity is $9\times8.854\times10^{-14}=7.97\times10^{-13}$ F/cm. The two terms of equation (4) are

$$
J_0=(1.602\times10^{-19})(1.5\times10^7)(2\times10^{16})
=4.81\times10^4\ \mathrm{A/cm^2},
$$

$$
J_V=\frac{2(7.97\times10^{-13})(1.5\times10^7)(13.2)}
{(5\times10^{-5})^2}
=1.262\times10^5\ \mathrm{A/cm^2}.
$$

Their sum is $J_K=174.3\ \mathrm{kA/cm^2}$, or $1.743\ \mathrm{mA/\mu m^2}$. The voltage term supplies 72% of it. A finite-difference solution of Poisson's equation, given only the uniform charge and the two edge potentials, also has zero field at the base edge at $174.3\ \mathrm{kA/cm^2}$.

The depletion voltage is $V_d=5.03$ V, so this collector is depleted already at zero current. The average field is $V/W=0.264$ MV/cm, and $V_d/W=0.101$ MV/cm. At zero current the field is therefore 0.365 MV/cm at the base and 0.163 MV/cm at the subcollector. At $J_0$ it is 0.264 MV/cm everywhere, and at onset it rises from zero to 0.528 MV/cm. The values below onset neglect the voltage dropped in the depleted edge of the base. With $5\times10^{17}\ \mathrm{cm^{-3}}$ ionised acceptors this drop is 0.62 V at zero current for a sharp depletion edge, or 0.64 V with a thermal distribution of holes at that edge, and it lowers both edge fields by 0.012 to 0.013 MV/cm. It is smaller for a more heavily doped base. With a sharp hole edge it vanishes at onset, where $F(0)=0$; thermal holes leave about 0.02 V.

With four times the doping and all else unchanged, $V_d=20.11$ V exceeds $V$, and the collector is only partly depleted at zero current. The doping term becomes $192.3\ \mathrm{kA/cm^2}$ and the onset $192.3+126.2=318.5\ \mathrm{kA/cm^2}$. By condition (7), full depletion is reached at about $66\ \mathrm{kA/cm^2}$ if the base is heavily doped, and at about $77\ \mathrm{kA/cm^2}$ if it has only $5\times10^{17}\ \mathrm{cm^{-3}}$ ionised acceptors and takes up part of the voltage. Both values lie well below onset.

Three neglected effects can be sized from the onset field $F_m=0.528$ MV/cm. The first is the voltage dropped in the subcollector. With donor density $N_s=5\times10^{18}\ \mathrm{cm^{-3}}$, the field falls to zero there over the length $\varepsilon F_m/(qN_s)$. The area of this triangle is

$$
\Delta V=\frac{\varepsilon F_m^2}{2qN_s}=0.139\ \mathrm{V}.
$$

With the slope $s=9.56\ \mathrm{kA/cm^2}$ per volt, this lowers $J_K$ by about $1.3\ \mathrm{kA/cm^2}$, or 0.8%. The triangle assumes a sharp depletion edge; with a thermal distribution of electrons at that edge the drop is about 0.17 V, and $J_K$ falls by about 1%.

The second is breakdown. The field $F_m$ is 18% of a rough breakdown field of 3 MV/cm, so breakdown is not the nearer limit at this bias.

The third is interband tunnelling. In a uniform field an electron crosses a barrier that falls from the gap $E_g$ to zero over the length $E_g/(qF_m)$. For a single mass $m$ the semiclassical exponent is

$$
\frac{2}{\hbar}\int_0^{E_g/qF_m}\!\sqrt{2m(E_g-qF_mx)}\,dx
=\frac{4\sqrt{2m}\,E_g^{3/2}}{3q\hbar F_m}.
$$

For $E_g=3.4$ eV and $m$ equal to 0.2 free-electron masses it is 363. A two-band dispersion in the gap, with the same mass at both band edges, lowers the exponent to 214. Either way tunnelling is negligible.

## Second derivation: the flooded collector, and a comparison

The symbols are those of the first half. The collector of width $W$, donor density $N$ and permittivity $\varepsilon$ lies between the base at $x=0$ and the subcollector at $x=W$. The field magnitude is $F=d\phi/dx$, the total potential rise is $V$, and electrons drift at the saturated velocity $v$. The first derivation followed a hole-free collector upwards in current until its base-edge field vanished. It gave $J_K=J_0+J_V$, with $J_0=qvN$ and $J_V=2\varepsilon vV/W^2$. The slope is $s=dJ_K/dV=2\varepsilon v/W^2$. In the GaN example $J_0=48.1$, $J_V=126.2$ and $J_K=174.3\ \mathrm{kA/cm^2}$.

The second derivation starts at high current, where holes already fill part of the collector, and asks how far the current can be lowered before they are gone.

### Voltage as a moment of the charge

The tool is a relation between the voltage across a layer and the charge inside it. Take a layer $a<x<W$. Since $d(x-W)/dx=1$, integration by parts gives

$$
\int_a^W F\,dx=\Big[(x-W)F\Big]_a^W-\int_a^W(x-W)\frac{dF}{dx}\,dx.
$$

The bracket vanishes at $x=W$, and its lower limit contributes $-(a-W)F(a)=(W-a)F(a)$. Poisson's equation is $dF/dx=-\rho/\varepsilon$. Therefore

$$
\phi(W)-\phi(a)=(W-a)F(a)-\frac{1}{\varepsilon}\int_a^W(W-x)\rho\,dx. \tag{10}
$$

This holds for any distribution of charge. If the field vanishes at $a$, the voltage is fixed by the first moment of the negative charge, measured from the subcollector edge. Charge far from the subcollector counts most.

Following a hole-free collector upwards in current has given the onset $J_K=J_0+J_V$, at which the field at the base edge vanishes, and equation (10) now relates the voltage across a layer to the charge inside it. It remains to approach onset from high current, by finding the lowest current at which holes can still fill part of the collector, and to compare the two derivations.

Numerical values quoted here were computed with a short program.
